# Polarisation Fields in Periodic Nitride Well-Barrier Stacks with Unequal Permittivities, part 2

A stack repeats a well and a barrier along the growth axis. Each layer has a polarisation that is present without any field, and we seek the resulting fields and their effect on the luminescence.

The well and barrier have thicknesses $L_w,L_b$, permittivities $\varepsilon_w,\varepsilon_b$, zero-field polarisations $P_w,P_b$ and fields $F_w,F_b$. Fields and polarisations are signed components along $+z=[0001]$. The potential obeys $F=-d\phi/dz$, the elementary charge is $e>0$, and $\varepsilon_0$ is the vacuum permittivity. The displacement is $D=\varepsilon F+P$; across an interface it rises by the free charge per area. The period is $L=L_w+L_b$, and

$$
\Delta P=P_b-P_w,\qquad S=\varepsilon_wL_b+\varepsilon_bL_w .
$$

Without free charge, the interface condition is

$$
\varepsilon_wF_w-\varepsilon_bF_b=\Delta P. \tag{1}
$$

For zero average field, the two-layer formula is

$$
\boxed{F_w=\frac{(P_b-P_w)L_b}{S},\qquad
F_b=-\frac{(P_b-P_w)L_w}{S}.} \tag{5}
$$

Let $V$ be the potential at the bottom of an $N$-period stack minus that at its top. The average field is

$$
F_0=\frac{V}{NL}, \tag{3}
$$

and the layer fields become

$$
F_w=\frac{\Delta P\,L_b+\varepsilon_bF_0L}{S}, \tag{8}
$$

$$
F_b=\frac{-\Delta P\,L_w+\varepsilon_wF_0L}{S}. \tag{9}
$$

If a long stack can reach electronic equilibrium, charge transfer between its ends limits $V$ to the scale of the gap divided by $e$, so $F_0$ falls as $1/N$.

The worked example has twenty periods, $L_w=3$ nm, $L_b=10$ nm, relative permittivities 11 (well) and 10 (barrier), $\Delta P=-2.2\ \mu\mathrm{C/cm^2}$ and a rough well gap of 2.9 eV. Then $S/\varepsilon_0=140$ nm. At zero average field, $F_w=-1.775$ MV/cm, $F_b=+0.532$ MV/cm and the potential swing is $U=|F_w|L_w=0.532$ V.

### An independent electrostatic test

The fields can also be found by treating all polarisation as charge in vacuum. The total polarisation is $p=P+(\varepsilon-\varepsilon_0)F$. Its charge density is $-dp/dz$, so

$$
\varepsilon_0\frac{dF}{dz}=-\frac{dp}{dz}.
$$

Integration and zero average field give $F=-(p-\langle p\rangle)/\varepsilon_0$, where angle brackets denote a period average. Because $p$ contains $F$, the equation was solved by damped iteration. Direct substitution diverges at these permittivities, so each step changed $F$ by the residual divided by the largest relative permittivity.

This test used the example and two stacks with stronger contrast. One had $L_w,L_b=4,6$ nm, relative permittivities 20 and 5, and $\Delta P=1.5\ \mu\mathrm{C/cm^2}$. The other had 8 and 2 nm, 6 and 18, and $3.0\ \mu\mathrm{C/cm^2}$. In all three cases the fields agreed with the two-layer formula within a relative tolerance of $10^{-8}$.

### Any periodic composition profile

Let $P(z)$ and $\varepsilon(z)$ vary within a period. Without free charge, $D$ is constant and

$$
F(z)=\frac{D-P(z)}{\varepsilon(z)} .
$$

Set the average of this field to zero:

$$
D\left\langle\frac1\varepsilon\right\rangle
-\left\langle\frac P\varepsilon\right\rangle=0,
\qquad
D=\frac{\langle P/\varepsilon\rangle}{\langle1/\varepsilon\rangle}. \tag{12}
$$

For two uniform layers, multiply the numerator and denominator of (12) by $L\varepsilon_w\varepsilon_b$:

$$
D=\frac{\varepsilon_bL_wP_w+\varepsilon_wL_bP_b}{S}.
$$

Subtract $P_w=P_wS/S$. The terms in $\varepsilon_bL_wP_w$ cancel, leaving

$$
D-P_w=\frac{\varepsilon_wL_b(P_b-P_w)}{S}.
$$

Division by $\varepsilon_w$ returns the well field.

Now let each interface be a linear ramp 1 nm wide, centred on the original interface. The mid-well field becomes $-1.770$ MV/cm. The change is small for a definite reason. If the permittivities were equal, (12) would give $D=\langle P\rangle$, and a centred symmetric ramp would leave $\langle P\rangle$ unchanged. The shift in the mid-well field therefore arises through the permittivity difference.

The potential swing falls further, from 0.532 to 0.496 V, because the field passes through zero inside each ramp instead of jumping between its two full values. A nearly unchanged field at the well centre thus does not imply an unchanged swing.

### Finite voltage and residual donors

A voltage of 1 V across the 260 nm stack gives $F_0=0.0385$ MV/cm. The factor multiplying it is $10(13)/140=0.929$, so $F_w$ changes by $+0.0357$ MV/cm. This is 2% of its magnitude. A Poisson solution for the complete twenty-period stack at this voltage agreed with the formula within a relative tolerance of $10^{-7}$.

The long-stack argument allows a remaining voltage on the scale of the gap. By linearity, 2.9 V would change the well field by about 0.10 MV/cm, or 6%. The sign depends on the end conditions. Twenty periods make the average-field correction to the well field small in this example, but do not remove it. The barrier field is weaker, and by (9) the same voltage changes it by about 21%.

Fixed charge makes the average field vary along the stack. Let $\bar F$ be the field averaged over one period. At fixed $P(z)$ and $\varepsilon(z)$, adding a displacement $\delta D$ changes $\bar F$ by

$$
\delta\bar F=\delta D\left\langle\frac1\varepsilon\right\rangle
=\frac{\delta D}{\bar\varepsilon},\qquad
\frac1{\bar\varepsilon}=\left\langle\frac1\varepsilon\right\rangle .
$$

Suppose that donors of density $N_d$ are ionised throughout a stack of length $H=NL$. Electrons have left for the top surface, and the average field at the bottom is zero. If the charge in one period is small compared with the total, the displacement at height $z$ has risen by $eN_dz$, so

$$
\bar F(z)=\frac{eN_dz}{\bar\varepsilon}.
$$

Its integral is the end voltage:

$$
V=\int_0^H\bar F\,dz=\frac{eN_dH^2}{2\bar\varepsilon},
\qquad
N_d=\frac{2\bar\varepsilon V}{eH^2}. \tag{13}
$$

Putting this density into $\bar F(H)$ gives a peak average field $2V/H$. For 1 V, (13) gives $1.67\times10^{16}$ cm$^{-3}$ and a peak of 0.0769 MV/cm. That peak changes $F_w$ by $+0.0714$ MV/cm, or 4% of its magnitude.

For a larger donor density at the same voltage, depletion occupies less than the full stack. Replacing $H$ by the depletion width $W$ in (13) gives $W\propto N_d^{-1/2}$, so the peak field $2V/W$ grows as $N_d^{1/2}$. The undepleted periods contain free electrons and need a self-consistent charge calculation.

### Screening by electrons and holes

In this example $F_w$ is negative. The force on an electron is $-eF_w>0$, so electrons gather near the upper face and holes near the lower one. As a limiting model, place $n$ carriers of each kind per area at these faces. Gauss's law at the lower face now reads

$$
\varepsilon_wF_w+P_w-\varepsilon_bF_b-P_b=en,
$$

or

$$
\varepsilon_wF_w-\varepsilon_bF_b=\Delta P+en .
$$

The upper face, with charge $-en$, gives the same relation. The solution is obtained by replacing $\Delta P$ with $\Delta P+en$. Since $\Delta P<0$, its magnitude falls.

A 10% reduction requires $en=0.22\ \mu\mathrm{C/cm^2}$, hence $n=1.37\times10^{12}$ cm$^{-2}$. The field becomes $-1.597$ MV/cm.

Actual carriers are spread out. Sheets separated by $d<L_w$ act like an extra polarisation confined to thickness $d$. Equation (12) shows that they change $D$ by the fraction $d/L_w$ of the change due to sheets at the faces. The barrier field changes by the same fraction, and so does the total well drop, which must balance the barrier drop. More pairs are then needed for the same reduction of that drop.

### Strain produced by the field

The layers are held to a common in-plane lattice, but can change thickness. Let $s$ be the additional axial strain produced by the field, $C_{33}$ the axial stiffness and $e_{33}$ the axial piezoelectric constant. Zero change of axial stress gives

$$
C_{33}s-e_{33}F=0,\qquad s=\frac{e_{33}}{C_{33}}F .
$$

This strain adds $e_{33}s=(e_{33}^2/C_{33})F$ to the polarisation. If $\varepsilon$ was specified at fixed strain, it must be replaced by

$$
\varepsilon+\frac{e_{33}^2}{C_{33}} .
$$

If it was specified at zero axial stress change and fixed in-plane strain, the term is already included. With rough values $e_{33}=0.70$ C/m$^2$ and $C_{33}=390$ GPa in both layers, the added relative permittivity is 0.142. It lowers $|F_w|$ by 1.3%. The term is quadratic in $e_{33}$, whose value is uncertain: $e_{33}=1.0$ C/m$^2$ would add 0.29 and lower $|F_w|$ by 2.6%.

### What the field does to the luminescence

The electron has potential energy $-e\phi$ plus its band offset, and the hole has $+e\phi$ plus its own offset. The field draws them to opposite faces and lowers the energy of the emitted photon.

Two bounds fix the scale of this shift. Put $\phi=0$ at the well centre. The periodic potential is odd about this point and runs between $-U/2$ and $+U/2$, where $U=|F_w|L_w$. The field therefore lowers neither carrier's potential energy by more than $eU/2$ anywhere. Each ground-state energy falls by at most that amount, so the pair energy falls by at most $eU$.

For the other bound, use the zero-field ground state as a trial state. In a symmetric well its density is even, and the average of the odd potential vanishes. By the variational principle, the energy with the field cannot exceed the zero-field energy. The shift $\Delta E$ of the pair energy obeys

$$
-eU\le\Delta E\le0. \tag{14}
$$

The model uses axial masses of 0.2 and 1.8 electron masses and offsets of 0.35 and 0.15 eV for the electron and hole. The Schrödinger equation is solved over one period, with the wavefunction set to zero at the barrier centres. Without the field, the confinement energies sum to 0.106 eV. The field shifts the pair energy by $-0.227$ eV, within the bound of $-0.532$ eV. The single-particle transition energy is about $2.9+0.11-0.23=2.8$ eV.

Using the barrier permittivity for both layers gives a shift of $-0.253$ eV. The difference is 26 meV towards lower photon energy. For comparison, the bulk hydrogenic exciton scale with these masses and the well permittivity is 20 meV. This estimate uses the axial masses for all directions. The binding in the well differs from it and falls as the field separates the carriers, which offsets part of the shift. The model omits exciton binding, valence-band mixing and alloy disorder, so its transition energy is not a predicted spectrum to this precision.

### Tunnelling and high fields

Tunnelling between wells broadens a level into a miniband. In a long periodic stack, each state of the lowest miniband changes by a fixed phase factor from one period to the next. All these energies can be bracketed by solving one period with two edge conditions. A zero wavefunction at the edges gives an upper bound for every phase, since copies of that solution, joined with the chosen phase factor, form an allowed trial state with that phase. Free edges with zero slope give a lower bound, since a miniband state restricted to one period is an allowed trial state there and has the same average energy. For the electron the two energies differ by $8.2\times10^{-3}$ meV. This is an upper bound on the miniband width, and it is negligible beside the field shift.

The potential swing is 0.184 of the well gap. The band edges therefore remain separated by $2.9-0.53\approx2.4$ eV, and the periodic potential alone provides no interband tunnelling path at constant energy. A large enough voltage across the stack can provide one. The barrier field is also below the rough GaN breakdown scale of 3 MV/cm.

### Comparison with InGaN/GaN devices

The example resembles a stack grown along $[0001]$ with roughly 15% indium in the wells. Well fields of order 1 to 2 MV/cm are typical of this regime. The value of $\Delta P$ is uncertain because it depends on composition, strain and the polarisation constants adopted; at zero average field and fixed thicknesses and permittivities, a 10% change in it moves $F_w$ by 10%. Blue emitters often have about five wells instead of twenty, and their junction breaks the condition of zero average field. With the n side below and the p side above, the built-in field points along $+z$ and opposes the well field. For a rough 3 V across five of these periods, $F_0=3/65$ V/nm, or 0.462 MV/cm. The well field becomes $-1.346$ MV/cm, 24% smaller in magnitude than the periodic result. In a real diode, part of the built-in voltage falls across the depleted doped regions on either side of the wells, so the reduction is smaller. Forward bias reduces this junction contribution, while injected carriers add screening.

For such a device, the average field must be included before a spectral shift is used to infer $\Delta P$. The zero-average formula is suited to a long, lightly doped stack at low excitation, provided that its end voltage is small compared with $NS|F_w|/\varepsilon_b$. The term that the average field adds to $F_w$ is then small. The barrier field needs its own condition: by (9), the end voltage must be small compared with $N|\Delta P|L_w/\varepsilon_w$. This is 13.6 V in the example, and it is the stricter condition when $\varepsilon_bL_w<\varepsilon_wL_b$. The numerical output below gives the values used in these estimates.

## Values computed for the example and the checks

```
Well thickness: 3.0 nm
Barrier thickness: 10.0 nm
Relative permittivity, well: 11.0
Relative permittivity, barrier: 10.0
Polarisation jump P_b-P_w: -2.20 uC/cm2
Number of periods: 20
eps_w L_b + eps_b L_w, relative eps: 140.0 nm
Well field: -1.775 MV/cm = -0.1775 V/nm
Barrier field: 0.532 MV/cm
Potential drop across well: 0.532 V
Thick-barrier well field: -2.259 MV/cm
Log sensitivity of |F_w| to eps_w: -0.786
Well field, both eps = barrier: -1.911 MV/cm
Error of that field magnitude: 7.7 %
Drop per well, field-free barriers: 0.678 V
Rough well gap used: 2.9 eV
Wells for summed drop to reach gap: 4.3
End charge magnitude: 0.471 uC/cm2
End carrier density: 2.94e+12 cm^-2
End voltage considered: 1.0 V
Its average field, 20 periods: 0.0385 MV/cm
Well-field change from it: +0.0357 MV/cm
Donors just depleting stack: 1.67e+16 cm^-3
Peak average field then: 0.0769 MV/cm
Well-field change at that peak: +0.0714 MV/cm
Junction voltage: 3.0 V
Junction periods: 5
Junction average field: 0.462 MV/cm
Junction well field: -1.346 MV/cm
Pairs for 10% screening: 1.37e+12 cm^-2
Screened well field: -1.597 MV/cm
Mid-well field, 1 nm grading: -1.770 MV/cm
Potential swing, 1 nm grading: 0.496 V
Piezoelectric e33 used: 0.70 C/m2
Elastic C33 used: 390 GPa
Added relative permittivity: 0.142
Elastic change of |F_w|: -1.30 %
Electron, hole axial masses: 0.2, 1.8 m0
Electron, hole offsets: 0.35, 0.15 eV
Pair confinement energy, no field: 0.106 eV
Luminescence shift from field: -226.7 meV
Shift with both eps = barrier: -253.1 meV
Electron miniband width bound: 8.22e-03 meV
Bulk exciton energy scale: 20.2 meV
Potential swing / well gap: 0.184
```
